\section*{Ensemble DFT: covariant free energy and projected functional}

Minimising the free energy over a full occupation matrix leaves a functional of the orbitals alone, whose gradient needs no derivative of the occupations. Each question in the derivation can be answered from what precedes it, so try it before reading on.

\subsection*{Premises}

Work in a finite orthonormal basis of $M$ spin orbitals. The $N\le M$ trial orbitals $\psi_i$ are the columns of a matrix $\Psi$ with $\Psi^\dagger\Psi=I$. The occupation matrix $f$ is a Hermitian $N\times N$ matrix. Call it \emph{allowed} if its eigenvalues $f_i$ lie in $[0,1]$ and $\operatorname{tr}f=N_e$, where the electron number is fixed and $0<N_e<N$. The one-particle density matrix is
\begin{equation}\label{eq:P}
P=\Psi f\Psi^\dagger=\sum_{ij}|\psi_i\rangle f_{ij}\langle\psi_j| .
\end{equation}

The energy $E[P]$ is taken to be twice continuously differentiable, and its first variation defines the Hermitian Hamiltonian $H[P]$:
\begin{equation}\label{eq:H}
\delta E=\operatorname{tr}(H\,\delta P),\qquad h=\Psi^\dagger H\Psi .
\end{equation}
Thus $h_{ij}=\langle\psi_i|H|\psi_j\rangle$. In Kohn--Sham theory $E=\operatorname{tr}(H_0P)+E_{\rm Hxc}[n]$, with $H_0$ the kinetic energy plus external potential, $n$ the density of $P$, and $E_{\rm Hxc}$ the Hartree and exchange-correlation energy.

At a fixed temperature $T>0$ define the free energy with the entropy of independent fermions:
\begin{equation}\label{eq:A}
A[\Psi,f]=E[\Psi f\Psi^\dagger]-TS[f],\qquad S[f]=-k_B\operatorname{tr}\phi(f),
\end{equation}
where $\phi(x)=x\ln x+(1-x)\ln(1-x)$ and $\phi(0)=\phi(1)=0$. A function of a Hermitian matrix acts on its eigenvalues and keeps its eigenvectors.

\subsection*{Step 1: covariance}

\textbf{Predict.} Mix the orbitals by a unitary $N\times N$ matrix, $\Psi\to\Psi U$. How must $f$ change to keep $P$ fixed?

It must become $U^\dagger fU$, because
\begin{equation}
(\Psi U)(U^\dagger fU)(\Psi U)^\dagger=\Psi f\Psi^\dagger .
\end{equation}
Then $E$ and $H$ are unchanged, and $h\to U^\dagger hU$. The eigenvalues of $f$ are unchanged too, so $f$ stays allowed and $S$ keeps its value. Hence
\begin{equation}\label{eq:cov}
A[\Psi U,U^\dagger fU]=A[\Psi,f].
\end{equation}
A general $U$ turns a diagonal $f$ with unequal entries into a non-diagonal one, so this symmetry requires the full matrix.

\subsection*{Step 2: the inner minimum lies in the interior}

Hold $\Psi$ fixed. The allowed matrices form a compact set on which $A$ is continuous, so a minimum exists.

\textbf{Predict.} Can the minimising $f$ have an eigenvalue equal to 0 or 1? Look at the slope of $\phi$ there.

It cannot. Suppose $f$ has such an eigenvalue, and follow the allowed path
\begin{equation}
f(\lambda)=(1-\lambda)f+\lambda\,\frac{N_e}{N}\,I,\qquad 0\le\lambda\le1 .
\end{equation}
That eigenvalue moves into the interval by a distance proportional to $\lambda$, which changes its $\phi$ by $C\lambda\ln\lambda+O(\lambda)$ with $C>0$. The energy and the terms from interior eigenvalues change by $O(\lambda)$. Since $\ln\lambda\to-\infty$, the free energy falls for small $\lambda$. At the minimum, therefore, $0<f_i<1$, and the trace is the one active constraint.

\subsection*{Step 3: the condition on the occupations}

At fixed $\Psi$ we have $\delta P=\Psi\,\delta f\,\Psi^\dagger$, so Eq.~\eqref{eq:H} gives $\delta E=\operatorname{tr}(h\,\delta f)$.

\textbf{Predict.} The variation $\delta f$ need not commute with $f$. Does that spoil the chain rule for $\operatorname{tr}\phi(f)$?

The trace rescues it. For any matrix $X$, cyclic permutation gives
\begin{equation}
\delta\operatorname{tr}X^m=\sum_{l=0}^{m-1}\operatorname{tr}\bigl(X^l\,\delta X\,X^{m-1-l}\bigr)=m\operatorname{tr}\bigl(X^{m-1}\delta X\bigr).
\end{equation}
The power series of $\phi$ about $x=1/2$ converges for $0<x<1$. Applying the rule term by term with $X=f-I/2$ yields $\delta\operatorname{tr}\phi(f)=\operatorname{tr}[g(f)\,\delta f]$, where $g(x)=\phi'(x)=\ln[x/(1-x)]$. Therefore
\begin{equation}\label{eq:dAf}
\delta A\big|_\Psi=\operatorname{tr}(Y\delta f),\qquad Y=h+k_BT\,g(f).
\end{equation}

At the minimum this vanishes for every traceless Hermitian $\delta f$. Choose $\delta f$ proportional to $Y-\mu I$, with $\mu=\operatorname{tr}Y/N$. Then $\operatorname{tr}(Y-\mu I)^2=0$, which for a Hermitian matrix forces $Y=\mu I$:
\begin{equation}\label{eq:inner}
\boxed{\,h+k_BT\ln\bigl[f(1-f)^{-1}\bigr]=\mu I\,}
\end{equation}

\textbf{Predict.} What does this imply for the commutator of $f$ and $h$?

Equation~\eqref{eq:inner} expresses $h$ as a function of $f$, so the two commute. Inverting $g$ gives the minimiser $f_*$:
\begin{equation}\label{eq:fermi}
f_*=\Bigl[I+e^{(h-\mu I)/k_BT}\Bigr]^{-1},\qquad [f_*,h]=0 .
\end{equation}
The chemical potential $\mu$ is fixed by $\operatorname{tr}f_*=N_e$. This is a self-consistency condition, since $h$ depends on $f_*$ through $P$. It holds for any orthonormal $\Psi$, whether or not the orbitals are eigenvectors of $H$.

\subsection*{Step 4: the projected functional}

Define
\begin{equation}\label{eq:G}
G[\Psi]=\min_{f\ \rm allowed}A[\Psi,f].
\end{equation}

\textbf{Predict.} Does $G$ depend on the individual orbitals, or just on the space they span?

The map $f\to U^\dagger fU$ takes the allowed set one-to-one onto itself. With Eq.~\eqref{eq:cov},
\begin{equation}\label{eq:Ginv}
G[\Psi U]=\min_f A[\Psi U,U^\dagger fU]=\min_f A[\Psi,f]=G[\Psi].
\end{equation}
So $G$ is a function of the spanned space.

To differentiate $G$, add one premise: the inner minimum is unique, and its Hessian is positive definite for traceless $\delta f$. The implicit function theorem then gives a continuously differentiable branch $f_*[\Psi]$. Uniqueness and compactness keep the global minimum on this branch for nearby $\Psi$.

A convex $E[P]$ is sufficient for this premise. In the eigenbasis of $f$, the variation of a power is $(\delta f^m)_{ij}=\delta f_{ij}\,(f_i^m-f_j^m)/(f_i-f_j)$. Applying this to the series for $g$ gives
\begin{equation}
\frac{d^2}{d\lambda^2}\operatorname{tr}\phi(f+\lambda\,\delta f)\Big|_{\lambda=0}
=\sum_{ij}\frac{g(f_i)-g(f_j)}{f_i-f_j}\,|\delta f_{ij}|^2 ,
\end{equation}
with the quotient read as $g'(f_i)$ when $f_i=f_j$. Every quotient is positive because $g'(x)=1/[x(1-x)]>0$. Adding a convex energy leaves $A$ strictly convex in $f$, with a positive definite Hessian.

\subsection*{Step 5: the gradient}

At fixed $f$, Eq.~\eqref{eq:P} gives $\delta P=\delta\Psi f\Psi^\dagger+\Psi f\,\delta\Psi^\dagger$. The two terms contribute complex conjugate amounts to Eq.~\eqref{eq:H}, and $S$ does not change, so
\begin{equation}\label{eq:dApsi}
\delta A\big|_f=2\operatorname{Re}\operatorname{tr}\bigl(\delta\Psi^\dagger H\Psi f\bigr).
\end{equation}

\textbf{Predict.} In $G$ the occupations follow the orbitals. What does their response $\delta f_*$ add?

The chain rule, with Eqs.~\eqref{eq:dAf} and \eqref{eq:inner}, gives
\begin{equation}\label{eq:chain}
\delta G=2\operatorname{Re}\operatorname{tr}\bigl(\delta\Psi^\dagger H\Psi f_*\bigr)+\mu\operatorname{tr}\delta f_* .
\end{equation}
The last term is zero because $N_e$ is fixed. Define the gradient by $\delta G=2\operatorname{Re}\sum_i\langle\delta\psi_i|D_i\rangle$. Before projection onto the orthonormality constraint it is
\begin{equation}\label{eq:grad}
\boxed{\,|D_i\rangle=\sum_j (f_*)_{ji}\,H|\psi_j\rangle\,}
\end{equation}
or $D=H\Psi f_*$. There is no occupation-response term. Under $\Psi\to\Psi U$ the gradient transforms like the orbitals, $D\to DU$.

\subsection*{Step 6: keeping the orbitals orthonormal}

Split a variation as $\delta\Psi=\Psi K+Z$ with $\Psi^\dagger Z=0$. Orthonormality to first order requires $K^\dagger=-K$.

\textbf{Predict.} Which of the two parts can change $G$?

Inserting the split into Eq.~\eqref{eq:chain} gives
\begin{equation}
\delta G=\operatorname{tr}\bigl(K[f_*,h]\bigr)+2\operatorname{Re}\operatorname{tr}\bigl(Z^\dagger H\Psi f_*\bigr).
\end{equation}
The first term vanishes by Eq.~\eqref{eq:fermi}, as the invariance \eqref{eq:Ginv} demands. The second defines the projected gradient
\begin{equation}
R=(I-\Psi\Psi^\dagger)H\Psi f_*=(H\Psi-\Psi h)f_* .
\end{equation}
By Step 2, $f_*$ is invertible, so $R=0$ is equivalent to $H\Psi=\Psi h$. In a basis that diagonalises $h$, these are the Kohn--Sham equations $H\psi_i=\varepsilon_i\psi_i$, and Eq.~\eqref{eq:fermi} supplies Fermi--Dirac occupations.

\textbf{Predict.} Does the response also drop out of the curvature?

Along a smooth path $\Psi(\theta)$, freeze $f$ at its optimum for $\theta_0$. By Eq.~\eqref{eq:G}, the difference $A[\Psi(\theta),f_*(\theta_0)]-G[\Psi(\theta)]$ is non-negative and vanishes at $\theta_0$. Its slope there is zero and its second derivative is non-negative. The response can therefore lower the curvature, but cannot raise it.

\subsection*{Illustration: a model Pt$_{13}$ cluster}

Represent a Pt$_{13}$ grain of contact metal by an assumed model: a centred icosahedron with one spatial orbital per site and $N_e=13$. The matrix $H_0$ has zero diagonal and elements $-t$ along every edge and from the centre $c$ to every vertex. With $n_c$ the population of the centre, take the convex energy
\begin{equation}
E=\operatorname{tr}(H_0P)+\tfrac12W(n_c-1)^2 ,
\end{equation}
so that $H=H_0+v\,|c\rangle\langle c|$ for each spin, with $v=W(n_c-1)$. The assumed parameters are $t=0.5$ eV, $W=1$ eV and $k_BT=0.1$ eV. All results belong to this model and are not properties of platinum.

Diagonalising the 12-site shell gives the levels $-5t$, $-\sqrt5\,t$, $t$ and $\sqrt5\,t$, with degeneracies 1, 3, 5 and 3. The lowest is the uniform state $s$, which couples to $c$ with element $-\sqrt{12}\,t$. The others are orthogonal to $s$ and so do not couple to $c$.

Let $d$ be one state of the fivefold level, and choose nine spatial orbitals:
\begin{equation}
\psi_1=s,\qquad \psi_2=d\cos\theta+c\sin\theta ,
\end{equation}
the other four states at $t$, and the three at $-\sqrt5\,t$. Each is used with both spins, so $N=18$. The inner minimum is unique and $A$ is invariant under spin rotations, so both spins share one $9\times9$ matrix $f_*$ and traces gain a factor 2. Then $n_c=2f_{22}\sin^2\theta$, and $h$ is diagonal apart from the block of $\psi_1$ and $\psi_2$:
\begin{equation}
h_{\rm b}=\begin{pmatrix}-5t&-\sqrt{12}\,t\sin\theta\\ -\sqrt{12}\,t\sin\theta& t\cos^2\theta+v\sin^2\theta\end{pmatrix}.
\end{equation}

At $\theta=1.0$ rad, solving Eq.~\eqref{eq:fermi} self-consistently gives $\mu=0.516$ eV, $v=-0.353$ eV and
\begin{equation}
f_{\rm b}=\begin{pmatrix}0.879 & 0.257\\ 0.257 & 0.457\end{pmatrix}.
\end{equation}
Each of the four unmixed states at $t$ has occupation 0.541 per spin. With $d\psi_2/d\theta=-d\sin\theta+c\cos\theta$, Eq.~\eqref{eq:grad} gives
\begin{equation}\label{eq:slope}
\frac{dG}{d\theta}=4\cos\theta\,\bigl[(v-t)f_{22}\sin\theta-\sqrt{12}\,t\,f_{12}\bigr]=-1.669\ \text{eV/rad}.
\end{equation}
The off-diagonal occupation $f_{12}$ supplies −0.960 eV/rad of this slope.

\textbf{Predict.} Repeat the inner minimisation at $\theta\pm0.001$ rad and take a central difference of $G$. Will it reproduce Eq.~\eqref{eq:slope}, although the occupations move?

It does, giving −1.669 eV/rad. The occupations respond, with $df_{22}/d\theta=-0.333$ per radian. Their response adds −0.0915 eV/rad to the slope of $E$ and 0.0915 eV/rad to that of $-TS$, and the two cancel as Eq.~\eqref{eq:chain} requires. The response shows in the curvature, which is 2.84 eV/rad$^2$ with $f$ frozen and falls to 1.85 eV/rad$^2$ for $G$.